# Cubic band terms: absent at Gamma, present at a Delta minimum: verification in Python

```python
"""
Result under test: a nondegenerate spinless band has no cubic term at Gamma,
because time reversal makes E(k)=E(-k). At a Delta minimum of a diamond crystal
the cubic part is C1*qz^3 + C2*qz*(qx^2+qy^2), where q is measured from the
minimum. The model is a local pseudopotential in plane waves.
Internal wavevectors are in 2*pi/a and energies in eV. K is k+G, T is
hbar^2*(2*pi/a)^2/(2m), and band indices start at zero.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq

lattice_nm = 0.54
unit_k = 2*np.pi/lattice_nm
T = const.hbar**2/(2*const.m_e)/const.e*1e18*unit_k**2
to_mev_nm3 = 1000/unit_k**3
symmetric_ff = {3: -2.9, 8: 0.5, 11: 1.1}
antisymmetric_ff = {3: 0.6, 4: 0.5, 11: 0.1}
conduction = 4
monomials = list(itertools.combinations_with_replacement(range(3), 3))


def make_crystal(sym=symmetric_ff, anti=None, cutoff=24.01,
                 center=(0, 0, 0), deformation=None, magnetic=0.0,
                 waves=((2, 2, 0),)):
    """Plane-wave crystal; magnetic adds a z-directed vector potential
    varying as a sum of cosines with the listed in-plane wavevectors."""
    anti = anti or {}
    G = np.array([g for g in itertools.product(range(-7, 8), repeat=3)
                  if len({x % 2 for x in g}) == 1
                  and np.sum((np.array(g)+center)**2) <= cutoff])
    difference = G[:, None, :]-G[None, :, :]
    length2 = np.sum(difference**2, axis=2)
    phase = np.pi/4*np.sum(difference, axis=2)
    V = np.zeros(length2.shape, dtype=complex)
    for shell, value in sym.items():
        V += np.where(length2 == shell, value*np.cos(phase), 0)
    for shell, value in anti.items():
        V += 1j*np.where(length2 == shell, value*np.sin(phase), 0)
    current = np.zeros(length2.shape)
    for wave in waves:
        linked = (np.all(difference == np.array(wave), axis=2)
                  | np.all(difference == -np.array(wave), axis=2))
        current += magnetic/2*linked
    shape = np.eye(3) if deformation is None else np.array(deformation)
    return dict(G=G, V=V, scale=np.linalg.inv(shape), current=current)


def hamiltonian(crystal, k):
    K = (crystal["G"]+np.array(k)) @ crystal["scale"]
    H = crystal["V"]+np.diag(T*np.sum(K**2, axis=1))
    # The magnetic waves have no z component, so this term is Hermitian.
    H = H+crystal["current"]*K[:, 2][None, :]
    return H, K


def energies(crystal, k):
    return np.linalg.eigvalsh(hamiltonian(crystal, k)[0])


def perturbation(crystal, k, band):
    """Velocity, quadratic matrix and ten cubic coefficients from k.p theory.
    Used only for crystals without the magnetic term."""
    H, K = hamiltonian(crystal, k)
    E, U = np.linalg.eigh(H)
    P = np.array([U.conj().T @ ((2*T*K[:, i])[:, None]*U) for i in range(3)])
    others = np.arange(len(E)) != band
    gap = E[band]-E[others]
    velocity = P[:, band, band].real
    row = P[:, band, :][:, others]
    left = row/gap
    quadratic = T*np.eye(3)+(left @ row.conj().T).real
    middle = P[:, others, :][:, :, others].copy()
    for i in range(3):
        middle[i] -= velocity[i]*np.eye(len(gap))
    coefficients = dict.fromkeys(monomials, 0.0)
    for j in range(3):
        block = (left @ middle[j] @ left.conj().T).real
        for i in range(3):
            for m in range(3):
                coefficients[tuple(sorted((i, j, m)))] += block[i, m]
    return velocity, quadratic, np.array([coefficients[m] for m in monomials])


rng = np.random.default_rng(4)
directions = rng.normal(size=(20, 3))
directions /= np.linalg.norm(directions, axis=1)[:, None]
design = np.array([[np.prod(d[list(m)]) for m in monomials]
                   for d in directions])


def cubic_by_differences(crystal, k, band, step=0.004):
    """Cubic coefficients from diagonalized energies only."""
    values = []
    for d in directions:
        odd = [(energies(crystal, k+s*step*d)[band]
                - energies(crystal, k-s*step*d)[band])/2 for s in (1, 2, 4)]
        fine = (odd[1]-2*odd[0])/(6*step**3)
        coarse = (odd[2]-2*odd[1])/(6*(2*step)**3)
        values.append((4*fine-coarse)/3)
    return np.linalg.lstsq(design, np.array(values), rcond=None)[0]


def find_minimum(crystal):
    def slope(kz):
        H, K = hamiltonian(crystal, (0, 0, kz))
        state = np.linalg.eigh(H)[1][:, conduction]
        return 2*T*np.sum(np.abs(state)**2*K[:, 2])
    return brentq(slope, 0.6, 0.99, xtol=1e-12)


def pick(coefficients, name):
    return coefficients[monomials.index(tuple("xyz".index(c) for c in name))]


# Symmetry projection of polynomials, independent of any band calculation.
x, y, z = sp.symbols("qx qy qz")
q_symbols = (x, y, z)


def generate_group(generators):
    group = {tuple(np.eye(3, dtype=int).ravel())}
    while True:
        larger = group | {tuple((np.array(g).reshape(3, 3) @ h).ravel())
                          for g in group for h in generators}
        if larger == group:
            return [np.array(g).reshape(3, 3) for g in group]
        group = larger


def project(polynomial, group):
    total = 0
    for g in group:
        image = [sum(int(g[i, j])*q_symbols[j] for j in range(3))
                 for i in range(3)]
        total += polynomial.subs(dict(zip(q_symbols, image)),
                                 simultaneous=True)
    return sp.expand(total/len(group))


rotation = np.array([[0, 1, 0], [-1, 0, 0], [0, 0, 1]])
mirror_x, mirror_y = np.diag([-1, 1, 1]), np.diag([1, -1, 1])
diagonal = np.array([[0, 1, 0], [1, 0, 0], [0, 0, 1]])
antidiagonal = np.array([[0, -1, 0], [-1, 0, 0], [0, 0, 1]])
groups = {"fourfold axis only": generate_group([rotation]),
          "axial mirrors only": generate_group([mirror_x, mirror_y]),
          "diagonal mirrors only": generate_group([diagonal, antidiagonal]),
          "fourfold axis and mirrors": generate_group([rotation, mirror_x])}
invariants = {}
for name, group in groups.items():
    images = {project(sp.prod([q_symbols[i] for i in m]), group)
              for m in monomials}
    invariants[name] = images-{sp.Integer(0)}
expected = {z**3, sp.expand(z*(x**2+y**2)/2)}
assert invariants["fourfold axis only"] == expected
assert invariants["fourfold axis and mirrors"] == expected
assert invariants["axial mirrors only"] == {z**3, z*x**2, z*y**2}
assert invariants["diagonal mirrors only"] == expected | {x*y*z}
assert project(x**3*y, groups["fourfold axis only"]) != 0
assert project(x**3*y, groups["fourfold axis and mirrors"]) == 0

diamond = make_crystal()
zincblende = make_crystal(anti=antisymmetric_ff)
gamma = np.zeros(3)

# Gamma: inversion is absent in zincblende, but time reversal is present.
levels = energies(zincblende, gamma)
isolated = next(n for n in range(4, 12)
                if min(levels[n]-levels[n-1], levels[n+1]-levels[n]) > 1e-3)
gamma_cubic = max(np.max(np.abs(perturbation(zincblende, gamma, n)[2]))
                  for n in (0, isolated))
assert gamma_cubic < 1e-6
gamma_difference = np.max(np.abs(cubic_by_differences(zincblende, gamma, 0)))
assert gamma_difference < 1e-3
magnetic_crystal = make_crystal(anti=antisymmetric_ff, magnetic=2.0)
broken_time = np.max(np.abs(cubic_by_differences(magnetic_crystal, gamma, 0)))
assert broken_time > 3e-3

# L equals its negative up to a reciprocal vector; X has a band crossing.
L_point = np.array([0.5, 0.5, 0.5])
L_crystal = make_crystal(center=L_point)
L_levels = energies(L_crystal, L_point)
assert min(L_levels[4]-L_levels[3], L_levels[5]-L_levels[4]) > 1e-3
L_cubic = np.max(np.abs(perturbation(L_crystal, L_point, conduction)[2]))
assert L_cubic < 1e-6
X_point = np.array([0, 0, 1])
X_levels = energies(make_crystal(center=X_point), X_point)
assert abs(X_levels[5]-X_levels[4]) < 1e-8

# Delta minimum and its cubic form.
k0 = find_minimum(diamond)
valley = np.array([0, 0, k0])
valley_levels = energies(diamond, valley)
velocity, quadratic, cubic = perturbation(diamond, valley, conduction)
assert np.max(np.abs(velocity)) < 1e-7
assert np.min(np.linalg.eigvalsh(quadratic)) > 0
assert valley_levels[4] < min(L_levels[4], energies(diamond, gamma)[4])
Bt, Bl = quadratic[0, 0], quadratic[2, 2]
C1, C2 = pick(cubic, "zzz"), pick(cubic, "xxz")
largest = max(abs(C1), abs(C2))
assert min(abs(C1), abs(C2)) > 0.05
assert abs(C2-pick(cubic, "yyz")) < 1e-6*largest
forbidden = max(abs(pick(cubic, m)) for m in
                ("xxx", "xxy", "xyy", "yyy", "xyz", "xzz", "yzz"))
assert forbidden < 1e-6*largest
numerical = cubic_by_differences(diamond, valley, conduction)
# One percent allows for the remaining step-size error near the X crossing.
assert np.max(np.abs(numerical-cubic)) < 0.01*largest
opposite = perturbation(diamond, -valley, conduction)[2]
assert np.max(np.abs(opposite+cubic)) < 1e-6*largest

# The inverse masses vary along Delta at rates set by the cubic terms.
shift = 0.002
plus = perturbation(diamond, valley+[0, 0, shift], conduction)[1]
minus = perturbation(diamond, valley-[0, 0, shift], conduction)[1]
mass_slopes = (plus-minus)/(2*shift)
assert abs(mass_slopes[0, 0]-C2) < 0.01*largest
assert abs(mass_slopes[2, 2]-3*C1) < 0.01*largest

# Zincblende: rotation-reflection and time reversal act as a fourfold axis.
zinc_cubic = perturbation(zincblende, valley, conduction)[2]
assert abs(pick(zinc_cubic, "xyz")) < 1e-6*largest
assert abs(pick(zinc_cubic, "xxz")-pick(zinc_cubic, "yyz")) < 1e-6*largest
# These two waves keep the rotation-reflection but break time reversal.
magnetic_zinc = make_crystal(anti=antisymmetric_ff, magnetic=0.5,
                             waves=((2, 2, 0), (2, -2, 0)))
magnetic_cubic = cubic_by_differences(magnetic_zinc, valley, conduction)
assert abs(pick(magnetic_cubic, "xyz")) > 0.05*largest

# Deformations remove the fourfold axis and keep one pair of mirrors.
stretched = make_crystal(deformation=np.diag([1.02, 1, 1]))
stretched_cubic = perturbation(stretched, valley, conduction)[2]
anisotropy = pick(stretched_cubic, "xxz")-pick(stretched_cubic, "yyz")
assert abs(anisotropy) > 1e-3*largest
assert abs(pick(stretched_cubic, "xyz")) < 1e-6*largest
sheared = make_crystal(deformation=[[1, 0.01, 0], [0.01, 1, 0], [0, 0, 1]])
sheared_cubic = perturbation(sheared, valley, conduction)[2]
assert abs(pick(sheared_cubic, "xyz")) > 1e-3*largest
assert abs(pick(sheared_cubic, "xxz")
           - pick(sheared_cubic, "yyz")) < 1e-6*largest

# Thermal scale: half kT in each quadratic direction.
temperature = 300.0
kT = const.k*temperature/const.e
qt, ql = np.sqrt(kT/(2*Bt)), np.sqrt(kT/(2*Bl))


def displaced_energy(qx, qy, qz):
    return energies(diamond, valley+[qx, qy, qz])[conduction]-valley_levels[4]


odd_energy = (displaced_energy(qt, 0, ql)-displaced_energy(qt, 0, -ql))/2
axial_cubic, mixed_cubic = C1*ql**3, C2*ql*qt**2
predicted_odd = axial_cubic+mixed_cubic
assert abs(odd_energy-predicted_odd) < 1e-3*kT
axial_even = (displaced_energy(0, 0, ql)+displaced_energy(0, 0, -ql))/2-Bl*ql**2
plane_even = (displaced_energy(qt, qt, 0)
              + displaced_energy(-qt, -qt, 0))/2-2*Bt*qt**2
ml, mt = T/Bl, T/Bt
density_mass = (ml*mt**2)**(1/3)*const.m_e
density_scale = 12*(density_mass*const.k*temperature
                    / (2*np.pi*const.hbar**2))**1.5*1e-6


def valley_coefficients(crystal):
    position = find_minimum(crystal)
    result = perturbation(crystal, (0, 0, position), conduction)[2]
    return np.array([pick(result, "zzz"), pick(result, "xxz")])


base = np.array([C1, C2])
basis_change = valley_coefficients(make_crystal(cutoff=32.01))-base
parameter_changes = []
for shell in symmetric_ff:
    changed = dict(symmetric_ff)
    changed[shell] += 0.1
    parameter_changes.append(valley_coefficients(make_crystal(sym=changed))-base)
parameter_change = np.max(np.abs(parameter_changes), axis=0)


def show(label, value, unit, form=".5g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Lattice constant", lattice_nm, "nm")
for shell, value in symmetric_ff.items():
    show(f"Symmetric form factor, shell {shell}", value, "eV")
for shell, value in antisymmetric_ff.items():
    show(f"Zincblende control form factor, shell {shell}", value, "eV")
show("Number of plane waves", len(diamond["G"]), "", "d")
for name, images in invariants.items():
    print(name+": "+", ".join(sorted(map(str, images))))
show("Gamma zincblende largest cubic, k.p", gamma_cubic*to_mev_nm3,
     "meV nm^3", ".2e")
show("Gamma zincblende largest cubic, differences",
     gamma_difference*to_mev_nm3, "meV nm^3", ".2e")
show("Gamma largest cubic with time reversal broken",
     broken_time*to_mev_nm3, "meV nm^3", ".3e")
show("L conduction largest cubic", L_cubic*to_mev_nm3, "meV nm^3", ".2e")
show("Delta minimum k0/(2 pi/a)", k0, "")
show("Delta minimum k0", k0*unit_k, "nm^-1")
show("Indirect gap from Gamma valence top",
     valley_levels[4]-energies(diamond, gamma)[3], "eV")
show("Longitudinal mass / electron mass", ml, "")
show("Transverse mass / electron mass", mt, "")
show("C1, coefficient of qz^3", C1*to_mev_nm3, "meV nm^3")
show("C2, coefficient of qz(qx^2+qy^2)", C2*to_mev_nm3, "meV nm^3")
show("C1 from finite differences", pick(numerical, "zzz")*to_mev_nm3, "meV nm^3")
show("C2 from finite differences", pick(numerical, "xxz")*to_mev_nm3, "meV nm^3")
show("Largest forbidden cubic at Delta", forbidden*to_mev_nm3, "meV nm^3", ".2e")
show("C1 at opposite valley", pick(opposite, "zzz")*to_mev_nm3, "meV nm^3")
show("C2 at opposite valley", pick(opposite, "xxz")*to_mev_nm3, "meV nm^3")
show("Slope of Bt along Delta", mass_slopes[0, 0]*to_mev_nm3, "meV nm^3")
show("Slope of Bl along Delta", mass_slopes[2, 2]*to_mev_nm3, "meV nm^3")
show("Zincblende qx qy qz coefficient at Delta",
     pick(zinc_cubic, "xyz")*to_mev_nm3, "meV nm^3", ".2e")
show("Same with time reversal broken",
     pick(magnetic_cubic, "xyz")*to_mev_nm3, "meV nm^3", ".3g")
show("Diamond, 2 percent x stretch: qz qx^2 minus qz qy^2 coefficient",
     anisotropy*to_mev_nm3, "meV nm^3")
show("Diamond, xy shear with off-diagonal strain 0.01: qx qy qz coefficient",
     pick(sheared_cubic, "xyz")*to_mev_nm3, "meV nm^3")
show("Temperature", temperature, "K")
show("Thermal energy kT", kT*1000, "meV")
show("Thermal longitudinal q", ql*unit_k, "nm^-1")
show("Thermal transverse q", qt*unit_k, "nm^-1")
show("C1 energy at thermal q", axial_cubic*1000, "meV")
show("C2 energy at thermal q", mixed_cubic*1000, "meV")
show("Total cubic energy at (qt,0,ql)", predicted_odd*1000, "meV")
show("Direct odd energy at (qt,0,ql)", odd_energy*1000, "meV")
show("Even correction beyond quadratic at (0,0,ql)", axial_even*1000, "meV")
show("Even correction beyond quadratic at (qt,qt,0)", plane_even*1000, "meV")
show("Distance from minimum to X", (1-k0)*unit_k, "nm^-1")
show("Gap to next band at minimum", valley_levels[5]-valley_levels[4], "eV")
show("Six-valley effective density of states", density_scale, "cm^-3", ".3e")
show("C1 change with larger basis", basis_change[0]*to_mev_nm3, "meV nm^3", ".2e")
show("C2 change with larger basis", basis_change[1]*to_mev_nm3, "meV nm^3", ".2e")
show("Largest C1 change for +0.1 eV in one form factor",
     parameter_change[0]*to_mev_nm3, "meV nm^3")
show("Largest C2 change for +0.1 eV in one form factor",
     parameter_change[1]*to_mev_nm3, "meV nm^3")
print("success")
```

Running it gives:

```
Lattice constant: 0.54 nm
Symmetric form factor, shell 3: -2.9 eV
Symmetric form factor, shell 8: 0.5 eV
Symmetric form factor, shell 11: 1.1 eV
Zincblende control form factor, shell 3: 0.6 eV
Zincblende control form factor, shell 4: 0.5 eV
Zincblende control form factor, shell 11: 0.1 eV
Number of plane waves: 137
fourfold axis only: qx**2*qz/2 + qy**2*qz/2, qz**3
axial mirrors only: qx**2*qz, qy**2*qz, qz**3
diagonal mirrors only: qx**2*qz/2 + qy**2*qz/2, qx*qy*qz, qz**3
fourfold axis and mirrors: qx**2*qz/2 + qy**2*qz/2, qz**3
Gamma zincblende largest cubic, k.p: 9.52e-12 meV nm^3
Gamma zincblende largest cubic, differences: 1.37e-06 meV nm^3
Gamma largest cubic with time reversal broken: 1.534e-02 meV nm^3
L conduction largest cubic: 1.01e-11 meV nm^3
Delta minimum k0/(2 pi/a): 0.85197
Delta minimum k0: 9.9131 nm^-1
Indirect gap from Gamma valence top: 0.81237 eV
Longitudinal mass / electron mass: 0.86617
Transverse mass / electron mass: 0.18331
C1, coefficient of qz^3: 0.68752 meV nm^3
C2, coefficient of qz(qx^2+qy^2): -7.2593 meV nm^3
C1 from finite differences: 0.68754 meV nm^3
C2 from finite differences: -7.2593 meV nm^3
Largest forbidden cubic at Delta: 1.25e-11 meV nm^3
C1 at opposite valley: -0.68752 meV nm^3
C2 at opposite valley: 7.2593 meV nm^3
Slope of Bt along Delta: -7.2593 meV nm^3
Slope of Bl along Delta: 2.0626 meV nm^3
Zincblende qx qy qz coefficient at Delta: -5.98e-13 meV nm^3
Same with time reversal broken: 2.12 meV nm^3
Diamond, 2 percent x stretch: qz qx^2 minus qz qy^2 coefficient: -0.34232 meV nm^3
Diamond, xy shear with off-diagonal strain 0.01: qx qy qz coefficient: 77.768 meV nm^3
Temperature: 300 K
Thermal energy kT: 25.852 meV
Thermal longitudinal q: 0.54209 nm^-1
Thermal transverse q: 0.24938 nm^-1
C1 energy at thermal q: 0.10952 meV
C2 energy at thermal q: -0.24474 meV
Total cubic energy at (qt,0,ql): -0.13522 meV
Direct odd energy at (qt,0,ql): -0.13291 meV
Even correction beyond quadratic at (0,0,ql): -0.00041512 meV
Even correction beyond quadratic at (qt,qt,0): -0.88816 meV
Distance from minimum to X: 1.7224 nm^-1
Gap to next band at minimum: 0.55013 eV
Six-valley effective density of states: 2.569e+19 cm^-3
C1 change with larger basis: -6.31e-03 meV nm^3
C2 change with larger basis: 2.05e-02 meV nm^3
Largest C1 change for +0.1 eV in one form factor: 0.017935 meV nm^3
Largest C2 change for +0.1 eV in one form factor: 0.49641 meV nm^3
success
```
